# Back-gate control of threshold in fully depleted silicon-on-insulator transistors, part 2

A fully depleted p-type silicon film lies between a front oxide and a buried oxide (BOX), with a gate beyond each. The question is how the front-gate threshold voltage \(V_T\) moves with the back-gate voltage \(V_{G2}\). Source and drain are n-type, the source is grounded, the drain bias is small and the channel is long, so the potential \(\psi(x)\) varies only with depth \(x\) from the front face.

Potentials are measured from neutral film material in equilibrium with the source. Fields and the displacement \(D\) count positive from front to back. The film has surface potentials \(\psi_1\) (front) and \(\psi_2\) (back), with fields \(E_1\), \(E_2\) just inside. Gate voltages counted from flat band are \(u_1=V_{G1}-V_{FB1}\) and \(u_2=V_{G2}-V_{FB2}\). The film has acceptor density \(N_A\), dopant charge magnitude per area \(Q_d=qN_At_{si}\) and intrinsic density \(n_i\). Capacitances per area are

\[
C_1=\frac{\varepsilon_{ox}}{t_{ox}},\qquad C_s=\frac{\varepsilon_{si}}{t_{si}},\qquad C_2=\frac{\varepsilon_{ox}}{t_{box}} .
\]

The electron density is

\[
n=\frac{n_i^2}{N_A}e^{\psi/v_t},\qquad v_t=\frac{kT}{q}.
\]

Threshold was defined by \(\psi_1=\psi_T=2\phi_F=2v_t\ln(N_A/n_i)\). For the depleted film,

\[
u_2=\psi_2-\frac{\varepsilon_{si}E_2}{C_2},\qquad \varepsilon_{si}E_2=C_s(\psi_1-\psi_2)-\frac{Q_d}{2},
\]

\[
\frac{du_1}{d\psi_2}=-\frac{C_s}{C_1},\qquad
\frac{dV_T}{dV_{G2}}=-\frac{C_sC_2}{C_1(C_s+C_2)}=-\gamma .
\]

The example has \(t_{ox}=5\), \(t_{si}=40\), \(t_{box}=100\) nm, relative permittivities 11.7 (silicon) and 3.9 (oxide), \(N_A=2\times10^{17}\) cm⁻³, \(n_i=10^{10}\) cm⁻³ and 300 K. Then \(C_1=0.6906\), \(C_s=0.2590\), \(C_2=0.03453\) µF/cm², \(\psi_T=0.8692\) V and \(\gamma=0.0441\), or 44.1 mV/V.

The back interface is depleted roughly for \(0<\psi_2<\psi_T\). This window runs from \(u_2=-4.66\) to \(2.73\) V, while \(V_T-V_{FB1}\) falls from 1.288 to 0.962 V. Mid-window is \(u_2=-0.97\) V, where \(\psi_2=\psi_T/2\). There, at fixed \(\psi_1\), mobile carriers reduce the slope's magnitude to 42.9 mV/V.

### Beyond the edges of the window

Suppose now that charge at the back interface responds to \(\psi_2\). To lowest order treat it as a sheet whose charge changes by \(-C_x\,d\psi_2\), where \(C_x\) is a positive capacitance per area. Gauss's law at the back interface, in differential form, reads

\[
C_2(d\psi_2-du_2)=\varepsilon_{si}\,dE_2-C_x\,d\psi_2 .
\]

With \(\psi_1\) fixed, \(\varepsilon_{si}\,dE_2=-C_s\,d\psi_2\). Collecting terms gives \(d\psi_2/du_2=C_2/(C_s+C_2+C_x)\), and multiplication by \(du_1/d\psi_2=-C_s/C_1\) gives

\[
\frac{dV_T}{dV_{G2}}=-\frac{C_sC_2}{C_1(C_s+C_2+C_x)} .
\]

For \(C_x=0\) the depleted result returns. For \(C_x\to\infty\) the back potential is pinned and the slope vanishes: the back gate is screened from the front surface.

In accumulation or inversion \(C_x\) is large, because a carrier density changes by a factor \(e\) for a potential change of order \(v_t\). Five volts beyond the edge of the window bring at most \(0.0345\times5=0.17\) µC/cm² of additional charge to the back interface; since \(\psi_2\) still moves by about 0.1 V, the amount is nearer 0.15 µC/cm². Dividing the bound by \(v_t=0.0259\) V gives a scale of 7 µF/cm², far above \(C_s+C_2=0.29\) µF/cm². The numerical solution with carriers gives slopes of 1.6 mV/V at 5 V below the window and 0.8 mV/V at 5 V above it. Both are a few per cent of \(\gamma\) or less. The sheet picture accounts for the collapse but is too coarse to account for the factor of two between the sides.

The two sides differ in use. With the back accumulated, the front threshold is insensitive to the back gate. This holds once the holes have gathered: a film without a body contact receives them only slowly, by generation or through the junctions, so after a fast negative step of the back gate it stays depleted for a time and the coupling persists. With the back inverted, a second channel conducts at the buried oxide. The voltage \(u_1\) computed here then marks the onset of the front channel, and the transistor as a whole is already on.

### Threshold at a fixed number of electrons

A measured threshold is often defined by a fixed small drain current. If the mobility is taken as constant and the drain bias is small and fixed, this means a fixed electron sheet density \(N\), which is a different condition from fixed \(\psi_1\). Keep the electron charge out of Poisson's equation, since it is small, and ask which change of bias leaves \(N\) unaltered.

For classical electrons,

\[
N=\int_0^{t_{si}}\frac{n_i^2}{N_A}e^{\psi(x)/v_t}\,dx,\qquad
\delta N=\frac1{v_t}\int_0^{t_{si}}n(x)\,\delta\psi(x)\,dx .
\]

The acceptor charge does not change with bias, so \(\delta\psi\) satisfies \(d^2\delta\psi/dx^2=0\) in the film and is linear in \(x\). The average of a linear function is its value at the average position. With the centroid \(x_c=\int x\,n\,dx/N\),

\[
\delta N=\frac{N}{v_t}\,\delta\psi(x_c).
\]

Quantum confinement does not alter this relation. In the film the electrons occupy levels \(\mathcal E_j\), each the bottom of a two-dimensional subband. With Boltzmann occupation, the density in subband \(j\) is \(N_j\propto e^{-\mathcal E_j/kT}\). First-order perturbation theory gives \(\delta\mathcal E_j=-q\,\delta\psi(x_j)\), where \(x_j\) is the mean depth in that level, again because \(\delta\psi\) is linear. Hence \(\delta N=\sum_jN_j\,\delta\psi(x_j)/v_t=N\,\delta\psi(x_c)/v_t\), with \(x_c\) the mean depth over all occupied levels.

Holding \(N\) fixed therefore means holding the potential at the centroid fixed. The change of displacement, \(\delta D\), is uniform through all layers, since no charge has changed. From the front gate to \(x_c\), and from \(x_c\) to the back gate,

\[
\delta u_1=\delta D\left(\frac1{C_1}+\frac{x_c}{\varepsilon_{si}}\right),\qquad
-\delta u_2=\delta D\left(\frac{t_{si}-x_c}{\varepsilon_{si}}+\frac1{C_2}\right).
\]

Dividing the first by the second, and then multiplying numerator and denominator by \(\varepsilon_{ox}\),

\[
\left.\frac{dV_T}{dV_{G2}}\right|_N=-\frac{1/C_1+x_c/\varepsilon_{si}}{1/C_2+(t_{si}-x_c)/\varepsilon_{si}}
=-\frac{t_{ox}+(\varepsilon_{ox}/\varepsilon_{si})x_c}{t_{box}+(\varepsilon_{ox}/\varepsilon_{si})(t_{si}-x_c)} .
\]

This is the three-capacitor argument again, with the fixed point moved from the film surface to the place where the electrons are. As \(x_c\to0\) it returns \(-\gamma\). As \(x_c\to t_{si}\), the case of electrons at the back face, it becomes \(-C_2(C_1+C_s)/(C_1C_s)\). The film then counts with the front oxide instead of with the buried oxide.

### The size of the channel-depth effect

Fix \(N\) at \(3.1\times10^{10}\) cm⁻², the classical density at mid-window when \(\psi_1=\psi_T\). The classical centroid lies at 1.61 nm, so the slope has magnitude

\[
\frac{5+1.61/3}{100+(40-1.61)/3}=\frac{5.54}{112.8}=0.0491 .
\]

For the quantum case, Schrödinger's equation was solved in the depletion potential with impenetrable walls at both film faces, for a (100) surface. Two valleys have a mass of 0.916 free-electron masses across the film, and four have 0.19. The wave functions vanish at the wall, and the centroid moves out to 3.31 nm:

\[
\frac{5+3.31/3}{100+(40-3.31)/3}=\frac{6.10}{112.2}=0.0544 .
\]

Slopes obtained directly, by finding the threshold at fixed \(N\) for \(u_2\) shifted by 0.05 V either way, are 49.1 and 54.4 mV/V. They agree with the centroid formula to within 0.1%, which is a test of the argument above for classical and quantum electrons alike.

Relative to the 44.1 mV/V found at fixed surface potential, the increases are 11% and 23%. The correction that electrons make at fixed \(\psi_1\) has the opposite sign, and there is no conflict. At fixed \(\psi_1\) the number of electrons grows as the back gate is raised; at fixed \(N\) that growth is removed by lowering the front gate further. A sensitivity should therefore be quoted with its threshold criterion.

Confinement also raises the threshold itself. At mid-window and the same \(N\), the quantum threshold lies 31 mV above the classical one.

### Traps at the back interface

Interface traps exchange electrons with the film as \(\psi_2\) moves. For a density \(D_{it}\) of states per area and energy, uniform in energy and able to follow the bias, a rise \(d\psi_2\) fills \(D_{it}\,q\,d\psi_2\) states. The charge changes by \(-q^2D_{it}\,d\psi_2\), so \(C_x=C_{it}=q^2D_{it}\) in the formula for a responding back interface.

For \(10^{11}\) states per cm² and eV, \(C_{it}=0.016\) µF/cm². The sum \(C_s+C_2\) grows from 0.2935 to 0.3095 µF/cm², and the sensitivity becomes

\[
44.1\times\frac{0.2935}{0.3095}=41.8\ \text{mV/V},
\]

a loss of 5%. A numerical solution with depletion charge and this trap response gives the same value. If the bias is swept faster than the traps can respond, their charge stays constant and the slope returns to \(-\gamma\).

### A substrate is not a metal plate

The back gate has been an equipotential plate so far. In practice it is often the silicon wafer beneath the buried oxide. Let it be p-type with acceptor density \(N_B\). Leave out fixed charge at the oxide interfaces. When \(\psi_2>u_2\), the displacement in the buried oxide then points into the wafer, raises its surface potential above that of its bulk, and drives holes away. If the band bending is \(\phi\), the depletion charge and its capacitance are

\[
Q_B=\sqrt{2\varepsilon_{si}qN_B\phi},\qquad
C_B=\frac{dQ_B}{d\phi}=\frac{qN_B\varepsilon_{si}}{Q_B}=\frac{\varepsilon_{si}}{W_B},
\]

where \(W_B=Q_B/(qN_B)\) is the depletion width. This is one more capacitor in the chain between film and back contact, so \(C_2\) is replaced by \(C_2C_B/(C_2+C_B)\).

Counting depletion charge alone, the effect grows with \(W_B\), so the maximum depletion width gives an estimate of the largest loss. For \(N_B=10^{15}\) cm⁻³ that width is 877 nm, reached as the wafer surface inverts. Then \(C_B=0.2590\times40/877=0.0118\) µF/cm², and its series combination with \(C_2\) is 0.0088 µF/cm². The sensitivity drops to

\[
\frac{0.2590\times0.0088}{0.6906\times(0.2590+0.0088)}=0.0123 .
\]

A Poisson solution with carriers in both film and wafer was evaluated at 25 back-gate voltages between \(-1.5\) and 1.5 V. The lowest slope among them is 13.1 mV/V, at \(u_2=-0.25\) V. That is 6% above the estimate. The main reason is that the minimum comes before the wafer surface inverts: the bands there bend by about 0.47 V, short of the 0.60 V that goes with 877 nm, so the depletion layer is thinner and \(C_B\) larger. Electrons at the wafer surface raise the slope by less than 1%, while carriers in the film lower it by about 5%. Between the sampled voltages the minimum is a little lower, 12.9 mV/V near \(u_2=-0.29\) V, where the bands bend by 0.50 V. Once the wafer surface has inverted, its electrons screen the depleted layer and the slope recovers, to about 39 mV/V at \(u_2=-1\) V. The solution assumes that the wafer carriers are in equilibrium. If the back gate is swept to negative voltages faster than electrons can gather at the wafer surface, the depletion layer grows beyond 877 nm and the sensitivity falls further, to about 10 mV/V at \(u_2=-1\) V.

Heavy doping removes most of the problem. With \(N_B=10^{18}\) cm⁻³ the mid-window slope is 42.2 mV/V, against 42.9 mV/V for a metal plate with the same carriers in the film.

### Fields and gate length

Without fixed interface charge, the front oxide field across the window runs from 0.84 to 0.19 MV/cm, and the buried-oxide field changes from 0.47 MV/cm in one direction to 0.19 MV/cm in the other. Breakdown of good silicon dioxide lies roughly at 10 MV/cm, so it does not limit the window. Tunnelling current was not computed.

The one-dimensional treatment needs a long gate. A disturbance from source or drain, in a stack whose two gates are held at fixed potential, decays along the channel as a sum of exponentials. The slowest has a decay length of 43 nm for these layers. For a gate of 1 µm its factor at mid-channel is \(e^{-500/43}\simeq9\times10^{-6}\). For a gate of 250 nm the factor is \(e^{-125/43}\simeq0.05\), no longer negligible without knowing the amplitude.

These figures hold for a back gate that acts as a plate directly under the buried oxide. Over the lightly doped wafer, some 800 nm of depleted silicon joins the stack, and the decay length grows to roughly 0.35 µm. A 1 µm gate is then not long, and the one-dimensional value of 13 mV/V applies only to gates of several micrometres.

### Beside real transistors

The layer thicknesses and doping are round values of roughly the size used in doped-film, fully depleted silicon-on-insulator transistors of the quarter-micron generation. The 1 µm gate is deliberately longer than the minimum of that generation, and the 100 nm buried oxide is towards its thin end. For such a transistor with a plate-like back gate, the model gives about 44 mV/V at fixed surface potential and, at mid-window, about 54 mV/V at fixed electron density with confinement. The second value depends on the back-gate voltage: it roughly doubles towards the upper edge of the window, where the electrons spread to the back face. The equipotential back gate is an assumption that needs checking: over a lightly doped wafer the sensitivity of a transistor with a gate several micrometres long can fall, at fixed surface potential and with the wafer in equilibrium, to about 13 mV/V for some back-gate voltages, whereas a heavily doped layer under the oxide costs about 2% at mid-window. The individual values are collected in the numerical output.

## Computed results

```
temperature: 300 K; kT/q: 25.85 mV
relative permittivity Si, SiO2: 11.7, 3.9
front oxide, film, BOX: 5, 40, 100 nm
film doping: 2.0e+17 cm^-3; n_i: 1.0e+10 cm^-3
psi_T = 2 phi_F: 0.8692 V
maximum depletion width: 75.0 nm
C1: 0.6906 uF/cm2
Cs: 0.2590 uF/cm2
C2: 0.03453 uF/cm2
Cs and C2 in series: 0.03047 uF/cm2
sensitivity magnitude, formula: 44.12 mV/V
u2 at psi2 = 0, psi_T/2, psi_T: -4.663, -0.969, 2.725 V
V_T - V_FB1 at these: 1.2880, 1.1250, 0.9620 V
window width in V_G2: 7.388 V
fall of V_T across window: 326.0 mV
With electrons and holes, fixed psi1 (magnitudes):
  nominal psi2/psi_T = 0.25: 43.40 mV/V
  nominal psi2/psi_T = 0.50: 42.86 mV/V
  nominal psi2/psi_T = 0.75: 41.13 mV/V
  5 V below window (accumulated): 1.62 mV/V
  5 V above window (inverted): 0.81 mV/V
  mid-window V_T - V_FB1: 1.1321 V
  V_T change for +1 V about mid-window: -42.85 mV
Fixed sheet density: 3.12e+10 cm^-2
  classical centroid: 1.61 nm
  classical sensitivity: 49.10 mV/V
  quantum centroid: 3.31 nm
  quantum sensitivity: 54.38 mV/V
  quantum rise of V_T: 31.1 mV
Trap density: 1.0e+11 cm^-2 eV^-1
  trap capacitance: 0.0160 uF/cm2
  sensitivity with traps: 41.83 mV/V
Light substrate doping: 1.0e+15 cm^-3
  its maximum depletion width: 877 nm
  lowest sensitivity, Poisson: 13.10 mV/V
  found at u2: -0.250 V
  series-capacitance estimate: 12.32 mV/V
Ground plane 1e18 cm^-3, mid-window: 42.19 mV/V
Front oxide field, window edges: 0.837, 0.186 MV/cm
BOX field, window edges: -0.466, 0.186 MV/cm
Lateral decay length: 43.0 nm; gate length: 1000 nm
Decay factor to mid-channel: 8.9e-06
```
